# Matched Second-Order Corrections and Excitation Energies in Selected Configuration Interaction: test program

```python
"""Matched-PT2 selected CI for two states.

Result under test: for a selected space P, let
  delta_k = variational energy minus exact energy of state k,
  p_k     = magnitude of the Epstein-Nesbet second-order correction,
  s_k     = delta_k / p_k.
If p_0 = p_1 = p, the excitation-energy error is p*(s_1-s_0).
It is much smaller than delta_k when s_0 and s_1 are close, not always.
Model: half-filled Pariser-Parr-Pople chain, all energies in eV.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from pyscf.fci import direct_spin1, spin_op

HOP_STRONG, HOP_WEAK = 2.8, 2.2
REPULSION, END_SITE = 10.0, -2.0


def compound(orbitals, strings):
    """Overlaps of one-spin determinants: all minors of the orbital matrix."""
    rows = strings[:, None, :, None]
    cols = strings[None, :, None, :]
    return np.linalg.det(orbitals[rows, cols])


def build_chain(n):
    """Hamiltonian over products of alpha and beta determinants."""
    nocc = n // 2
    hop = np.zeros((n, n))
    for i in range(n - 1):
        hop[i, i + 1] = hop[i + 1, i] = -(HOP_STRONG if i % 2 == 0 else HOP_WEAK)
    hop[0, 0] = END_SITE
    site = np.arange(n)
    V = REPULSION / np.sqrt(1.0 + (site[:, None] - site[None, :]) ** 2)
    one_body = hop + np.diag(0.5 * np.diag(V) - V.sum(axis=1))
    # restricted Hartree-Fock orbitals
    orb = np.linalg.eigh(hop)[1]
    density = 2 * orb[:, :nocc] @ orb[:, :nocc].T
    for _ in range(500):
        fock = one_body + np.diag(V @ np.diag(density)) - 0.5 * V * density
        orb = np.linalg.eigh(fock)[1]
        new = 2 * orb[:, :nocc] @ orb[:, :nocc].T
        change = np.abs(new - density).max()
        density = 0.5 * (density + new)
        if change < 1e-12:
            break
    assert change < 1e-8
    strings = np.array(sorted(combinations(range(n), nocc),
                              key=lambda s: sum(1 << i for i in s)))
    m = len(strings)
    occ = np.zeros((m, n))
    occ[np.arange(m)[:, None], strings] = 1.0
    # one-body part from its own eigenorbitals, then to Hartree-Fock orbitals
    eps, phi = np.linalg.eigh(hop)
    to_phi = compound(phi, strings)
    kinetic_site = (to_phi * eps[strings].sum(axis=1)) @ to_phi.T
    U = compound(orb, strings)
    kinetic = U.T @ kinetic_site @ U
    # interaction is diagonal in site configurations
    charge = occ[:, None, :] + occ[None, :, :] - 1.0
    w_site = 0.5 * np.sum((charge @ V) * charge, axis=2)
    X = (U[:, :, None] * U[:, None, :]).reshape(m, m * m)
    H = (X.T @ w_site) @ X
    H = H.reshape(m, m, m, m).transpose(0, 2, 1, 3).reshape(m * m, m * m)
    H4 = H.reshape(m, m, m, m)
    for a in range(m):
        H4[:, a, :, a] += kinetic
        H4[a, :, a, :] += kinetic
    return dict(H=H, diag=np.diag(H).copy(), m=m, n=n, U=U,
                V=V, one_body=one_body)


def analyse(model, P, guess=None):
    """Two lowest variational states in P and their PT2 contributions."""
    H, diag = model["H"], model["diag"]
    sub = H[np.ix_(P, P)]
    if len(P) < 300:
        E, c = eigh(sub, subset_by_index=[0, 1])
    else:
        start = guess[P].sum(axis=1)
        E, c = eigsh(sub, k=2, which="SA", v0=start, tol=1e-11)
        order = np.argsort(E)
        E, c = E[order], c[:, order]
    C = np.zeros((len(diag), 2))
    C[P] = c
    sigma = H @ C
    outside = np.ones(len(diag), bool)
    outside[P] = False
    gaps = diag[outside, None] - E
    contrib = np.zeros_like(C)
    contrib[outside] = sigma[outside] ** 2 / gaps
    return dict(P=P, E=E, C=C, contrib=contrib, p=contrib.sum(axis=0),
                min_gap=gaps.min())


def enlarge(model, state, weight, size):
    """Add the best determinants, with their spin-exchanged partners."""
    m = model["m"]
    e = np.abs(state["contrib"])
    score = np.maximum((1 - weight) * e[:, 0], weight * e[:, 1]).reshape(m, m)
    score = score + score.T
    free = np.ones(m * m, bool)
    free[state["P"]] = False
    a, b = np.triu_indices(m)
    keep = free[a * m + b]
    a, b = a[keep], b[keep]
    order = np.argsort(-score[a, b], kind="stable")
    a, b = a[order], b[order]
    count = np.cumsum(np.where(a == b, 1, 2))
    take = count <= size - len(state["P"])
    a, b = a[take], b[take]
    return np.unique(np.concatenate([state["P"], a * m + b, b * m + a]))


def select(model, sizes, fixed_weight=None):
    """Nested selected spaces; weight matched by bisection unless fixed."""
    m = model["m"]
    state = analyse(model, np.array([0, 1, m]))
    path = []
    for size in sizes:
        lo, hi, best = 0.0, 1.0, None
        for _ in range(10 if fixed_weight is None else 1):
            w = 0.5 * (lo + hi) if fixed_weight is None else fixed_weight
            trial = analyse(model, enlarge(model, state, w, size), state["C"])
            trial["w"] = w
            mismatch = trial["p"][1] - trial["p"][0]
            if best is None or abs(mismatch) < abs(best["p"][1] - best["p"][0]):
                best = trial
            if mismatch > 0:
                lo = w
            else:
                hi = w
        state = best
        path.append(state)
    return path


# ---- six sites: exact partitioning formula, positivity and bounds ----
small = build_chain(6)
sel = select(small, [20, 60])[-1]
P = sel["P"]
Q = np.setdiff1d(np.arange(len(small["diag"])), P)
H = small["H"]
exact_small = np.linalg.eigvalsh(H)[:2]
Ep, Cp = np.linalg.eigh(H[np.ix_(P, P)])
HQP = H[np.ix_(Q, P)]
assert Ep[0] < exact_small[1]
small_lines = []
for k in (0, 1):
    v = HQP @ Cp[:, k]
    others = np.delete(np.arange(len(P)), k)
    B = HQP @ Cp[:, others]
    M = (H[np.ix_(Q, Q)] - exact_small[k] * np.eye(len(Q))
         - (B / (Ep[others] - exact_small[k])) @ B.T)
    delta_direct = Ep[k] - exact_small[k]
    delta_formula = v @ np.linalg.solve(M, v)
    assert abs(delta_direct - delta_formula) < 1e-8
    D = small["diag"][Q] - Ep[k]
    assert D.min() > 0
    spectrum = np.linalg.eigvalsh(M / np.sqrt(np.outer(D, D)))
    assert spectrum[0] > 0
    s = delta_direct / np.sum(v ** 2 / D)
    assert 1 / spectrum[-1] - 1e-8 <= s <= 1 / spectrum[0] + 1e-8
    small_lines.append((k, delta_direct, delta_formula, s,
                        1 / spectrum[-1], 1 / spectrum[0]))

# ---- counterexample: equal PT2, unequal response ratios ----
counter_lines = []
spacing = 4.0
for coupling in (0.1, 0.01):
    toy = np.zeros((6, 6))
    for k, g in ((0, 0.0), (1, -spacing / 2)):
        r, x, y = k, 2 + 2 * k, 3 + 2 * k
        toy[r, r] = float(k)
        toy[x, x] = toy[y, y] = k + spacing
        toy[r, x] = toy[x, r] = toy[r, y] = toy[y, r] = coupling
        toy[x, y] = toy[y, x] = g
    toy_exact = np.linalg.eigvalsh(toy)[:2]
    toy_p = [np.sum(toy[2:, k] ** 2 / (np.diag(toy)[2:] - toy[k, k]))
             for k in (0, 1)]
    toy_delta = np.diag(toy)[:2] - toy_exact
    assert abs(toy_p[0] - toy_p[1]) < 1e-14
    toy_ratio = (toy_delta[1] - toy_delta[0]) / toy_delta[0]
    assert toy_ratio > 0.9
    counter_lines.append((coupling, toy_p[0], *toy_delta, toy_ratio))

# ---- eight sites: exact solution and independent Hamiltonian check ----
chain = build_chain(8)
m, n = chain["m"], chain["n"]
nelec = (n // 2, n // 2)
rng = np.random.default_rng(1)
E_exact, C_exact = eigsh(chain["H"], k=2, which="SA",
                         v0=rng.standard_normal(m * m), tol=1e-11)
order = np.argsort(E_exact)
E_exact, C_exact = E_exact[order], C_exact[:, order]
eri = np.zeros((n, n, n, n))
for i in range(n):
    for j in range(n):
        eri[i, i, j, j] = chain["V"][i, j]
h2 = direct_spin1.absorb_h1e(chain["one_body"], eri, n, nelec, 0.5)
constant = 0.5 * chain["V"].sum()
spin_exact = []
for k in (0, 1):
    ci = chain["U"] @ C_exact[:, k].reshape(m, m) @ chain["U"].T
    ci = np.ascontiguousarray(ci)
    Hci = direct_spin1.contract_2e(h2, ci, n, nelec).reshape(m, m)
    residual = Hci + (constant - E_exact[k]) * ci
    assert np.linalg.norm(residual) < 1e-6
    spin_exact.append(spin_op.spin_square0(ci, n, nelec)[0])
assert abs(spin_exact[0]) < 1e-6 and abs(spin_exact[1] - 2) < 1e-6
gap_exact = E_exact[1] - E_exact[0]

# ---- matched selection and two controls ----
sizes = [25, 50, 100, 200, 400, 800, 1600]
matched = select(chain, sizes)[2:]
ground_only = select(chain, sizes, 0.0)[2:]
equal = select(chain, sizes, 0.5)[2:]


def gap_error(state):
    return state["E"][1] - state["E"][0] - gap_exact


for st, control in zip(matched, ground_only):
    st["delta"] = st["E"] - E_exact
    st["s"] = st["delta"] / st["p"]
    assert st["min_gap"] > 0
    assert st["delta"].min() > 0
    assert abs(st["p"][1] - st["p"][0]) < 0.05 * st["p"].mean()
    overlap = np.abs(np.sum(st["C"] * C_exact, axis=0))
    assert overlap.min() > 0.8
    # the practical claim, on a case where it could fail
    assert abs(gap_error(st)) < st["delta"].min() / 3
    assert abs(gap_error(control)) > 3 * abs(gap_error(st))

# ---- printed results ----
print(f"Sites {n}, determinants {m * m}")
print(f"Hoppings {HOP_STRONG}, {HOP_WEAK} eV; on-site repulsion {REPULSION} eV")
print(f"End-site energy {END_SITE} eV")
print(f"Hartree-Fock energy {chain['diag'][0]:.5f} eV")
print(f"Exact singlet, triplet: {E_exact[0]:.5f}, {E_exact[1]:.5f} eV")
print(f"Exact excitation energy {gap_exact:.5f} eV")
print("Matched: N, weight w, p0 (eV), p1 (eV), s0, s1")
for st in matched:
    print(f"{len(st['P']):5d} {st['w']:.4f} {st['p'][0]:.5f} {st['p'][1]:.5f}"
          f" {st['s'][0]:.4f} {st['s'][1]:.4f}")
print("Matched: N, delta0, delta1, gap error (eV), min(delta)/|gap error|")
for st in matched:
    g = gap_error(st)
    print(f"{len(st['P']):5d} {st['delta'][0]:.5f} {st['delta'][1]:.5f}"
          f" {g:+.5f} {st['delta'].min() / abs(g):.1f}")
print("Matched: N, variational gap, PT2-corrected gap (eV)")
for st in matched:
    g = st["E"][1] - st["E"][0]
    print(f"{len(st['P']):5d} {g:.5f} {g - st['p'][1] + st['p'][0]:.5f}")
print("Identity at first size: mismatch term, response term (eV)")
st = matched[0]
print(f"{0.5 * st['s'].sum() * (st['p'][1] - st['p'][0]):+.5f}"
      f" {0.5 * st['p'].sum() * (st['s'][1] - st['s'][0]):+.5f}")
print("Controls: N ground-only, gap error; N equal-weight, gap error (eV)")
for g0, eq in zip(ground_only, equal):
    print(f"{len(g0['P']):5d} {gap_error(g0):+.5f}"
          f" {len(eq['P']):5d} {gap_error(eq):+.5f}")
spins = [spin_op.spin_square0(np.ascontiguousarray(
    matched[0]["C"][:, k].reshape(m, m)), n, nelec)[0] for k in (0, 1)]
print(f"<S^2> at first size (hbar^2): {spins[0]:.4f}, {spins[1]:.4f}")
print(f"Six sites: {len(P)} selected of {len(small['diag'])} determinants")
print("State, delta direct, delta formula (eV), s, lower, upper bound")
for row in small_lines:
    print("%d %.6f %.6f %.4f %.4f %.4f" % row)
print(f"Counterexample: diagonal gap {spacing} eV, inner coupling"
      f" {-spacing / 2} eV")
print("Coupling, common p, delta0, delta1 (eV), gap error/delta0")
for row in counter_lines:
    print("%.2f %.7f %.7f %.7f %.4f" % row)
print("all assertions hold")
```

Printed output:

```
Sites 8, determinants 4900
Hoppings 2.8, 2.2 eV; on-site repulsion 10.0 eV
End-site energy -2.0 eV
Hartree-Fock energy -20.76124 eV
Exact singlet, triplet: -21.56118, -19.05046 eV
Exact excitation energy 2.51072 eV
Matched: N, weight w, p0 (eV), p1 (eV), s0, s1
   99 0.6719 0.26495 0.25613 1.3024 1.3492
  200 0.6406 0.13744 0.13496 1.3294 1.3447
  400 0.7461 0.06663 0.06630 1.2422 1.2847
  800 0.7344 0.02508 0.02503 1.2171 1.2478
 1600 0.6074 0.00778 0.00779 1.1984 1.1810
Matched: N, delta0, delta1, gap error (eV), min(delta)/|gap error|
   99 0.34506 0.34558 +0.00052 664.5
  200 0.18272 0.18149 -0.00122 148.3
  400 0.08277 0.08518 +0.00240 34.5
  800 0.03052 0.03123 +0.00071 42.9
 1600 0.00933 0.00920 -0.00013 73.4
Matched: N, variational gap, PT2-corrected gap (eV)
   99 2.51124 2.52006
  200 2.50950 2.51197
  400 2.51312 2.51346
  800 2.51143 2.51148
 1600 2.51060 2.51059
Identity at first size: mismatch term, response term (eV)
-0.01169 +0.01221
Controls: N ground-only, gap error; N equal-weight, gap error (eV)
   99 +1.36256   100 +0.15345
  199 +1.23250   199 +0.09621
  399 +0.58793   400 +0.06391
  799 +0.48978   799 +0.01548
 1599 +0.20858  1600 +0.00317
<S^2> at first size (hbar^2): 0.0362, 2.0008
Six sites: 59 selected of 400 determinants
State, delta direct, delta formula (eV), s, lower, upper bound
0 0.142079 0.142079 1.2147 0.4927 1.8034
1 0.168176 0.168176 1.2541 0.4623 3.1136
Counterexample: diagonal gap 4.0 eV, inner coupling -2.0 eV
Coupling, common p, delta0, delta1 (eV), gap error/delta0
0.10 0.0050000 0.0049938 0.0099505 0.9926
0.01 0.0000500 0.0000500 0.0001000 0.9999
all assertions hold
```
